# Maximally localized valence functions of sp3 silicon and GaAs models: test program

```python
# RESULT UNDER TEST
# Four valence bands of an sp3 nearest-neighbour model, maximally localized:
#   equal atoms (silicon case): bond-centred functions, diagonal spread = 0;
#   lower anion levels (GaAs case): centres move along the bond to the anion.
# Parameters are round model values, not fits to either crystal.
# SYMBOLS: length unit d = bond length; energies in eV; anion at the origin,
# cations at BONDS[n]; stagger = Delta lowers anion and raises cation levels.
# Orbitals 0-3: anion s,x,y,z; 4-7: cation s,x,y,z. The position operator is
# diagonal in the orbitals. states[k, orbital, n] multiply Bloch sums exp(ik.R).
# Omega_I, Omega_OD, Omega_D: invariant, off-diagonal, diagonal spreads.
import numpy as np

AXES = (0, 1, 2)
LATTICE = 2 / np.sqrt(3) * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
RECIPROCAL = 2 * np.pi * np.linalg.inv(LATTICE).T
CATION_CELL = np.vstack([np.zeros(3), -np.eye(3)])
MIDPOINT = (0.25 + CATION_CELL) / 2              # in lattice coordinates
BONDS = (0.25 + CATION_CELL) @ LATTICE
SHIFTS = np.vstack([np.eye(3), np.ones((1, 3))]).astype(int)
SHIFTS = np.vstack([SHIFTS, -SHIFTS])
MODEL = dict(es=-7.0, ep=0.0, ss=-2.0, sp=2.5, pps=4.0, ppp=-1.0)
rng = np.random.default_rng(7)


def dagger(m):
    return np.conj(np.swapaxes(m, -1, -2))


def hopping(p, direction):
    """Block <anion orbital|H|cation orbital> for one bond."""
    t = np.zeros((4, 4))
    t[0, 0] = p["ss"]
    t[0, 1:] = p["sp"] * direction
    t[1:, 0] = -p["sp"] * direction
    t[1:, 1:] = ((p["pps"] - p["ppp"]) * np.outer(direction, direction)
                 + p["ppp"] * np.eye(3))
    return t


def hybrids(n):
    toward_cation = np.r_[1, np.sqrt(3) * BONDS[n]] / 2
    toward_anion = np.r_[1, -np.sqrt(3) * BONDS[n]] / 2
    return toward_cation, toward_anion


def mesh_points(size):
    g = np.arange(size)
    return np.stack(np.meshgrid(g, g, g, indexing="ij"), axis=-1)


def cell_phase(size):
    return np.exp(2j * np.pi * mesh_points(size) @ CATION_CELL.T / size)


def valence(size, stagger, p=MODEL):
    """Valence eigenvectors, band energies."""
    blocks = np.array([hopping(p, b) for b in BONDS])
    h = np.zeros((size, size, size, 8, 8), complex)
    h[..., :4, 4:] = np.einsum("xyzn,nij->xyzij", cell_phase(size), blocks)
    h[..., 4:, :4] = dagger(h[..., :4, 4:])
    level = np.array([p["es"]] + 3 * [p["ep"]])
    h[..., range(8), range(8)] = np.r_[level - stagger, level + stagger]
    energy, vectors = np.linalg.eigh(h)
    return vectors[..., :4], energy


def bond_trial(size):
    trial = np.zeros((size, size, size, 8, 4), complex)
    phase = np.conj(cell_phase(size))
    for n in range(4):
        ha, hc = hybrids(n)
        trial[..., :4, n] = ha / np.sqrt(2)
        trial[..., 4:, n] = phase[..., n, None] * hc / np.sqrt(2)
    return trial


def project(vectors, trial):
    y, s, z = np.linalg.svd(dagger(vectors) @ trial)
    return vectors @ (y @ z), s.min()


def mesh_spread(states):
    """Spread parts, centres and gradient from neighbouring k overlaps."""
    size = states.shape[0]
    b = SHIFTS @ RECIPROCAL / size
    weight = 3 / (8 * np.sum(b[0] ** 2))
    assert np.allclose(weight * b.T @ b, np.eye(3))
    left = dagger(states)
    links = []
    for s in SHIFTS:
        factor = np.ones(8, complex)
        factor[4:] = np.exp(-2j * np.pi * s.sum() / (4 * size))
        right = np.roll(states, tuple(-s), axis=AXES)
        links.append(left @ (factor[:, None] * right))
    links = np.array(links)
    diag = np.einsum("...nn->...n", links)
    angle = np.angle(diag)
    centres = -weight * np.einsum("bc,bn->nc", b, angle.mean(axis=(1, 2, 3)))
    q = angle + (b @ centres.T)[:, None, None, None, :]
    total = np.sum(np.abs(links) ** 2) / size**3
    kept = np.sum(np.abs(diag) ** 2) / size**3
    parts = weight * np.array([32 - total, total - kept,
                               np.sum(q**2) / size**3])
    r = (links * np.conj(diag)[..., None, :]).sum(axis=0)
    t = (links * (q / diag)[..., None, :]).sum(axis=0)
    gradient = 4 * weight * ((r - dagger(r)) / 2 - (t + dagger(t)) / 2j)
    return parts, centres, gradient


def rotation(generator):
    """Unitary Cayley transform of an anti-Hermitian generator."""
    one = np.eye(4)
    return np.linalg.solve(one - generator / 2, one + generator / 2)


def minimise(states, tolerance=1e-6, max_steps=700):
    size = states.shape[0]
    b = SHIFTS @ RECIPROCAL / size
    weight = 3 / (8 * np.sum(b[0] ** 2))
    turns = 2 * np.pi * mesh_points(size) @ SHIFTS.T / size
    stiffness = 2 * (1.5 + weight * np.sum(2 - 2 * np.cos(turns), axis=-1))
    parts, centres, gradient = mesh_spread(states)
    step = 1.0
    for _ in range(max_steps):
        if np.abs(gradient).max() < tolerance:
            break
        move = np.fft.ifftn(gradient, axes=AXES) / stiffness[..., None, None]
        move = np.fft.fftn(move, axes=AXES)
        candidate = states @ rotation(step * move)
        new = mesh_spread(candidate)
        if new[0].sum() <= parts.sum() + 1e-12:
            states = candidate
            parts, centres, gradient = new
            step = min(1.0, 1.3 * step)
        else:
            step /= 2
    assert np.abs(gradient).max() < tolerance, "descent not converged"
    return states, parts, centres


def carry(states, fine_vectors):
    """Same localized functions on a finer k mesh (larger real-space box)."""
    size, fine = states.shape[0], fine_vectors.shape[0]
    w = np.fft.ifftn(states, axes=AXES)
    big = np.zeros((fine, fine, fine, 8, 4), complex)
    cells = np.arange(size)
    for n in range(4):
        for atom in (0, 1):
            orb = slice(4 * atom, 4 * atom + 4)
            index = []
            for ax in range(3):
                x = cells + 0.25 * atom - MIDPOINT[n, ax]
                wrapped = cells - size * np.rint(x / size)
                index.append(wrapped.astype(int) % fine)
            big[:, :, :, orb, n][np.ix_(*index)] = w[:, :, :, orb, n]
    return project(fine_vectors, np.fft.fftn(big, axes=AXES))[0]


def measure(states, origins=MIDPOINT):
    """Real-space sums: offsets from origins, spreads, diagonal spreads."""
    size = states.shape[0]
    w = np.fft.ifftn(states, axes=AXES)
    site = np.repeat([0.0, 0.25], 4)[:, None] * np.ones(3)
    offsets, spreads, diagonal = [], [], []
    for n in range(4):
        x = mesh_points(size)[..., None, :] + site - origins[n]
        x = (x - size * np.rint(x / size)) @ LATTICE
        density = np.abs(w[..., n]) ** 2
        offset = np.einsum("xyzj,xyzjc->c", density, x)
        spreads.append(np.sum(density * np.sum(x**2, axis=-1))
                       - offset @ offset)
        moved = np.fft.fftn(x * w[..., n, None], axes=AXES)
        # Hermitian part of the position matrix between lattice translates
        connection = np.sum(np.conj(states[..., n, None]) * moved, axis=3).real
        diagonal.append(np.mean(np.sum(connection**2, axis=-1))
                        - offset @ offset)
        offsets.append(offset)
    return np.array(offsets), np.array(spreads), np.array(diagonal)


def toward_anion(offsets):
    return -np.mean(np.sum(offsets * BONDS, axis=1))


def anion_excess(vectors):
    """(anion weight - cation weight) per valence function."""
    density = np.abs(vectors) ** 2
    difference = density[..., :4, :].sum() - density[..., 4:, :].sum()
    return difference / (4 * vectors.shape[0] ** 3)


def bond_polarity(stagger, p=MODEL):
    ha, hc = hybrids(0)
    v2 = -ha @ hopping(p, BONDS[0]) @ hc
    return v2, stagger / np.hypot(v2, stagger)


# Gradient against finite differences, in a deliberately poor gauge
def random_generator(shape, scale):
    m = rng.normal(size=shape) + 1j * rng.normal(size=shape)
    return scale * (m - dagger(m))


poor = project(valence(4, 2.0)[0], bond_trial(4))[0]
poor = poor @ rotation(random_generator((4, 4, 4, 4, 4), 0.05))
direction = random_generator((4, 4, 4, 4, 4), 0.5)
h = 1e-4
numeric = (mesh_spread(poor @ rotation(h * direction))[0].sum()
           - mesh_spread(poor @ rotation(-h * direction))[0].sum()) / (2 * h)
grad = mesh_spread(poor)[2]
analytic = np.einsum("xyzij,xyzji->", direction, grad).real / 4**3
assert abs(numeric - analytic) < 1e-5 * max(1, abs(analytic))

# Isolated bonds: only the two hybrids pointing at each other are coupled
isolated = dict(es=0.0, ep=0.0, ss=-1.5, sp=1.5 * np.sqrt(3), pps=4.5, ppp=0.0)
iso_states = project(valence(6, 2.0, isolated)[0], bond_trial(6))[0]
iso_offset, iso_spread, _ = measure(iso_states)
iso_alpha = bond_polarity(2.0, isolated)[1]
assert abs(toward_anion(iso_offset) - iso_alpha / 2) < 1e-10
assert np.allclose(iso_spread, (1 - iso_alpha**2) / 4, atol=1e-10)

print("Lengths in d (bond length), spreads in d^2, summed over 4 functions")
print("Parameters (eV):", ", ".join(f"{k}={v:g}" for k, v in MODEL.items()))
print(f"Hybrid coupling V2 = {bond_polarity(0.0)[0]:.4f} eV")
print(f"Isolated-bond test: alpha = {iso_alpha:.4f}, "
      f"shift = {toward_anion(iso_offset):.4f} d")

HADAMARD = np.array([[1, 1, 1, 1], [1, 1, -1, -1],
                     [1, -1, 1, -1], [1, -1, -1, 1]]) / 2
for name, stagger in (("SILICON CASE", 0.0), ("GaAs CASE", 2.0)):
    vectors, energy = valence(10, stagger)
    gap = energy[..., 4].min() - energy[..., 3].max()
    assert gap > 0
    start, smallest = project(vectors, bond_trial(10))
    before = mesh_spread(start)[0]
    states, after, centres = minimise(start)
    assert smallest > 0.1 and after.sum() <= before.sum() + 1e-12
    assert abs(before[0] - after[0]) < 1e-9
    assert np.abs(centres.sum(axis=0)).max() < 1e-6

    fine_vectors = valence(20, stagger)[0]
    fine = carry(states, fine_vectors)
    offsets, spreads, diagonal = measure(fine)
    shift = toward_anion(offsets)
    assert np.abs(offsets + shift * BONDS).max() < 1e-3
    w = np.fft.ifftn(fine, axes=AXES)
    assert np.abs(w.imag).max() < 1e-6
    own = np.sum(np.abs(w[0, 0, 0, :, 0]) ** 2)

    # Mesh formulas, extrapolated in the squared mesh spacing
    fine_parts, fine_centres, _ = mesh_spread(fine)
    extrapolated = (4 * fine_parts - after) / 3
    limit_centres = (4 * fine_centres - centres) / 3
    limit_shift = 0.5 - np.mean(np.sum(limit_centres * BONDS, axis=1))
    assert abs(extrapolated.sum() - spreads.sum()) < 0.02 * spreads.sum()
    assert abs(limit_shift - shift) < 0.003
    assert abs(extrapolated[2] - diagonal.sum()) < 0.2 * diagonal.sum() + 1e-5

    # Influence of the mesh on which the minimum was found
    coarse = minimise(project(valence(6, stagger)[0], bond_trial(6))[0])[0]
    coarse_shift = toward_anion(measure(carry(coarse, fine_vectors))[0])
    assert abs(coarse_shift - shift) < 0.01

    # Random constant mixtures as other starting points
    small = project(valence(4, stagger)[0], bond_trial(4))[0]
    reference = minimise(small)[1].sum()
    found = []
    for _ in range(3):
        m = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
        found.append(minimise(small @ np.linalg.qr(m)[0], 1e-5)[1].sum())
    assert min(found) > reference - 1e-6
    assert abs(min(found) - reference) < 1e-6

    # s- and p-like mixtures centred on the anion
    mixed = measure(fine @ HADAMARD, np.zeros((4, 3)))[1].sum()
    radius_sum = np.sum((BONDS / 2 + offsets) ** 2)
    assert abs(mixed - spreads.sum() - radius_sum) < 2e-3

    # Charge excess as an energy derivative
    excess = anion_excess(vectors)
    band = [valence(10, stagger + s)[1][..., :4].sum() / 1000
            for s in (-0.01, 0.01)]
    slope = (band[1] - band[0]) / 0.02
    assert abs(-slope / 4 - excess) < 1e-4

    print(f"--- {name}: Delta = {stagger:.1f} eV")
    print(f"band gap on 10^3 mesh = {gap:.3f} eV")
    print(f"smallest projection singular value = {smallest:.4f}")
    for label, p in (("projected", before), ("minimized", after)):
        print(f"{label}, 10^3 mesh: Omega_I={p[0]:.5f} "
              f"OD={p[1]:.5f} D={p[2]:.2e} total={p.sum():.5f} d^2")
    print(f"mesh total: 20^3 {fine_parts.sum():.4f}, "
          f"extrapolated {extrapolated.sum():.4f} d^2")
    print(f"real-space total spread = {spreads.sum():.4f} d^2")
    print(f"real-space Omega_D = {diagonal.sum():.2e} d^2, "
          f"mesh extrapolated {extrapolated[2]:.2e} d^2")
    print(f"centre shift toward anion = {shift:.4f} d "
          f"(6^3 minimization: {coarse_shift:.4f} d)")
    print(f"distance of centre from anion = {0.5 - shift:.4f} d")
    print(f"weight on the two atoms of the bond = {own:.4f}")
    print(f"anion-minus-cation weight per function = {excess:.4f}")
    print(f"4^3 mesh: reference {reference:.5f}, random starts "
          + " ".join(f"{f:.5f}" for f in found) + " d^2")
    print(f"anion-centred mixtures: spread {mixed:.4f} d^2, "
          f"sum |r_n|^2 = {radius_sum:.4f} d^2")

    if stagger == 0:
        assert after[2] < 1e-10 and np.abs(diagonal).max() < 1e-10
        assert np.abs(offsets).max() < 1e-8 and abs(excess) < 1e-10
        # An odd phase keeps functions real but removes inversion symmetry
        k1 = 2 * np.pi * mesh_points(20)[..., 0] / 20
        twist = np.exp(0.3j * np.sin(k1))[..., None, None]
        twisted = measure(fine * twist)[2].sum()
        expected = 4 * 0.3**2 / 2 * np.sum(LATTICE[0] ** 2)
        assert abs(twisted - expected) < 1e-4
        print(f"phase twist 0.3 sin(k.a1): Omega_D = {twisted:.4f} d^2, "
              f"mean |grad phi|^2 sum = {expected:.4f} d^2")
    else:
        assert shift > 0.01 and excess > 0 and diagonal.sum() > 1e-8
        polar_shift = shift

print("--- SWEEP (6^3 minimization, 12^3 real-space sums)")
sweep = {}
for stagger in (-2.0, 1.0, 2.0, 4.0):
    vectors = valence(12, stagger)[0]
    coarse = minimise(project(valence(6, stagger)[0], bond_trial(6))[0])[0]
    sweep[stagger] = toward_anion(measure(carry(coarse, vectors))[0])
    print(f"Delta={stagger:+.1f} eV: shift={sweep[stagger]:+.4f} d, "
          f"alpha/2={bond_polarity(stagger)[1] / 2:+.4f} d, "
          f"excess/2={anion_excess(vectors) / 2:+.4f}")
assert 0 < sweep[1.0] < sweep[2.0] < sweep[4.0] < 0.5
assert abs(sweep[-2.0] + sweep[2.0]) < 1e-3
assert abs(sweep[2.0] - polar_shift) < 0.01
print("ALL CHECKS PASSED")
```

Output:

```
Lengths in d (bond length), spreads in d^2, summed over 4 functions
Parameters (eV): es=-7, ep=0, ss=-2, sp=2.5, pps=4, ppp=-1
Hybrid coupling V2 = 5.6651 eV
Isolated-bond test: alpha = 0.3162, shift = 0.1581 d
--- SILICON CASE: Delta = 0.0 eV
band gap on 10^3 mesh = 3.634 eV
smallest projection singular value = 0.9382
projected, 10^3 mesh: Omega_I=1.12696 OD=0.05043 D=2.41e-28 total=1.17739 d^2
minimized, 10^3 mesh: Omega_I=1.12696 OD=0.04948 D=4.30e-16 total=1.17644 d^2
mesh total: 20^3 1.2001, extrapolated 1.2079 d^2
real-space total spread = 1.2083 d^2
real-space Omega_D = 4.43e-16 d^2, mesh extrapolated 4.43e-16 d^2
centre shift toward anion = 0.0000 d (6^3 minimization: 0.0000 d)
distance of centre from anion = 0.5000 d
weight on the two atoms of the bond = 0.9746
anion-minus-cation weight per function = 0.0000
4^3 mesh: reference 1.03652, random starts 1.03652 1.03652 1.03652 d^2
anion-centred mixtures: spread 2.2083 d^2, sum |r_n|^2 = 1.0000 d^2
phase twist 0.3 sin(k.a1): Omega_D = 0.4800 d^2, mean |grad phi|^2 sum = 0.4800 d^2
--- GaAs CASE: Delta = 2.0 eV
band gap on 10^3 mesh = 4.458 eV
smallest projection singular value = 0.9172
projected, 10^3 mesh: Omega_I=1.00458 OD=0.04147 D=9.03e-03 total=1.05507 d^2
minimized, 10^3 mesh: Omega_I=1.00458 OD=0.03944 D=1.42e-03 total=1.04543 d^2
mesh total: 20^3 1.0635, extrapolated 1.0695 d^2
real-space total spread = 1.0697 d^2
real-space Omega_D = 1.32e-03 d^2, mesh extrapolated 1.32e-03 d^2
centre shift toward anion = 0.1527 d (6^3 minimization: 0.1528 d)
distance of centre from anion = 0.3473 d
weight on the two atoms of the bond = 0.9783
anion-minus-cation weight per function = 0.2949
4^3 mesh: reference 0.93416, random starts 0.93416 0.93416 0.93416 d^2
anion-centred mixtures: spread 1.5520 d^2, sum |r_n|^2 = 0.4823 d^2
--- SWEEP (6^3 minimization, 12^3 real-space sums)
Delta=-2.0 eV: shift=-0.1528 d, alpha/2=-0.1665 d, excess/2=-0.1474
Delta=+1.0 eV: shift=+0.0791 d, alpha/2=+0.0869 d, excess/2=+0.0762
Delta=+2.0 eV: shift=+0.1528 d, alpha/2=+0.1665 d, excess/2=+0.1474
Delta=+4.0 eV: shift=+0.2720 d, alpha/2=+0.2884 d, excess/2=+0.2645
ALL CHECKS PASSED
```
